# Vegard's Law in InGaAs Does Not Imply Equal Bond Lengths: a numerical check

```python
"""
Result under test: in random In(x)Ga(1-x)As the lattice constant follows
Vegard's law, while the mean bond lengths stay distinct:
    L_In = d + (1-x) s D,    L_Ga = d - x s D,
d = composition-weighted natural bond length, D = d_InAs - d_GaAs,
s = retained fraction of the mismatch, the average over wavevectors k of
    s(k) = (k_r/4) b^dagger K(k)^-1 b.
k_r: bond stretching constant, k_t: angle constant (both N/m),
K(k): 6x6 stiffness matrix, b: force pattern of one oversized cation.
Energy: k_r/2 sum (L-L0)^2 + k_t/2 d^2 sum (cos(angle)+1/3)^2.
Lengths in nm; N/m * nm^2 = 1e-18 J.
"""
import numpy as np
from itertools import combinations
from scipy import sparse, constants as const
from scipy.linalg import solve

# Rough typical inputs, order (GaAs, InAs)
A_BIN = np.array([0.565, 0.606])      # lattice constants, nm
KR_BIN = np.array([125.0, 105.0])     # stretching, N/m
KT_BIN = np.array([7.0, 4.5])         # angle bending, N/m
MASS_GA, MASS_IN, MASS_AS = 69.7, 114.8, 74.9   # atomic mass units
EXPANSION = 5e-6                      # rough linear expansion, 1/K
T_USE, T_GROWTH = 300.0, 900.0        # K
D_BIN = A_BIN * np.sqrt(3) / 4
MISMATCH = D_BIN[1] - D_BIN[0]
EV = 1e-18 / const.e                  # N/m nm^2 -> eV

T = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
PAIRS4 = list(combinations(range(4), 2))


# ---------- Fourier-space linear theory ----------
def strain_rows(q):
    """Stretch and angle rows at reduced wavevectors q (columns: cation, As)."""
    phase = np.exp(-2j * np.pi * np.column_stack([np.zeros(len(q)), q]))
    at_cat = np.zeros((len(q), 4, 3, 6), complex)
    at_as = np.zeros_like(at_cat)
    for x in range(3):
        at_cat[:, :, x, x] = -1
        at_cat[:, :, x, 3 + x] = phase
        at_as[:, :, x, x] = -phase.conj()
        at_as[:, :, x, 3 + x] = 1
    stretch = np.einsum('jx,kjxa->kja', T, at_cat)
    bend = []
    for v in (at_cat, at_as):
        for i, j in PAIRS4:
            bend.append(np.einsum('x,kxa->ka', T[j] + T[i] / 3, v[:, i])
                        + np.einsum('x,kxa->ka', T[i] + T[j] / 3, v[:, j]))
    return stretch, np.stack(bend, axis=1)


def stiffness(stretch, bend, kr, kt):
    return (kr * np.einsum('kja,kjb->kab', stretch.conj(), stretch)
            + kt * np.einsum('kja,kjb->kab', bend.conj(), bend))


def retained(q, kr, kt):
    stretch, bend = strain_rows(q)
    b = stretch.conj().sum(axis=1)
    u = np.linalg.solve(stiffness(stretch, bend, kr, kt), b[..., None])[..., 0]
    return kr / 4 * np.einsum('ka,ka->k', b.conj(), u).real


def mesh(n, shift):
    g = (np.arange(n) + shift) / n
    return np.stack(np.meshgrid(g, g, g, indexing='ij'), -1).reshape(-1, 3)


def bond_variance(q, kr, kt, mass_cat, temperature):
    """Quantum and classical mean-square bond length fluctuation, nm^2."""
    stretch, bend = strain_rows(q)
    K = stiffness(stretch, bend, kr, kt)
    w = 1 / np.sqrt(np.repeat([mass_cat, MASS_AS], 3) * const.atomic_mass)
    omega2, modes = np.linalg.eigh(K * w[:, None] * w[None, :])
    omega = np.sqrt(omega2)
    amp = np.abs(np.einsum('kja,kam->kjm', stretch * w, modes))**2
    kT = const.k * temperature
    occ_factor = const.hbar / (2 * omega) / np.tanh(const.hbar * omega / (2 * kT))
    quantum = np.einsum('kjm,km->kj', amp, occ_factor).mean()
    resp = np.linalg.solve(K, stretch.conj().transpose(0, 2, 1))
    classical = kT * np.einsum('kja,kaj->kj', stretch, resp).real.mean()
    return quantum * 1e18, classical * 1e18


# ---------- Real-space periodic cell, full nonlinear energy ----------
M = 6
N = M**3
cells = np.stack(np.unravel_index(np.arange(N), (M, M, M)), -1)
shifts = np.vstack([np.zeros(3, int), np.eye(3, dtype=int)])


def cell_id(c):
    return np.ravel_multi_index(tuple((c % M).T), (M, M, M))


as_of = np.stack([cell_id(cells - s) for s in shifts], 1)
cat_of = np.stack([cell_id(cells + s) for s in shifts], 1)
NB = 4 * N
cat_bonds = 4 * np.arange(N)[:, None] + np.arange(4)
as_bonds = 4 * cat_of + np.arange(4)
pairs = np.concatenate([tab[:, [i, j]] for tab in (cat_bonds, as_bonds)
                        for i, j in PAIRS4])
NP = len(pairs)

# Bond vectors are linear in the unknowns: vectors = VMAT @ (displacements, a)
row = np.arange(3 * NB)
bond, comp = row // 3, row % 3
col_as = 3 * (N + as_of.ravel()[bond]) + comp
col_cat = 3 * (bond // 4) + comp
VMAT = sparse.csr_matrix(
    (np.concatenate([np.ones(3 * NB), -np.ones(3 * NB),
                     T[bond % 4, comp] * np.sqrt(3) / 4]),
     (np.tile(row, 3), np.concatenate([col_as, col_cat,
                                       np.full(3 * NB, 6 * N)]))),
    shape=(3 * NB, 6 * N + 1))[:, 3:]      # first atom held fixed


def make_model(occ, d_pair, kr_pair, kt_pair):
    kt_bond = np.repeat(np.asarray(kt_pair)[occ], 4)
    natural = np.repeat(np.asarray(d_pair)[occ], 4)
    return (natural, np.repeat(np.asarray(kr_pair)[occ], 4),
            kt_bond[pairs].mean(axis=1), natural.mean())


def residuals(v, model):
    natural, kr, kt, dmean = model
    length = np.linalg.norm(v, axis=1)
    n = v / length[:, None]
    cosine = np.einsum('px,px->p', n[pairs[:, 0]], n[pairs[:, 1]])
    r = np.concatenate([np.sqrt(kr) * (length - natural),
                        np.sqrt(kt) * dmean * (cosine + 1 / 3)])
    return r, length, n, cosine


def energy(v, model):
    return 0.5 * np.sum(residuals(v, model)[0]**2)


def relax(model):
    natural, kr, kt, dmean = model
    y = np.zeros(VMAT.shape[1])
    y[-1] = 4 * dmean / np.sqrt(3)
    scale = np.ptp(natural)
    p1, p2 = pairs.T
    xyz = np.arange(3)
    rows = np.concatenate([np.repeat(np.arange(NB), 3),
                           NB + np.repeat(np.arange(NP), 3),
                           NB + np.repeat(np.arange(NP), 3)])
    cols = np.concatenate([np.arange(3 * NB),
                           (3 * p1[:, None] + xyz).ravel(),
                           (3 * p2[:, None] + xyz).ravel()])
    converged = False
    for _ in range(50):
        r, length, n, c = residuals((VMAT @ y).reshape(-1, 3), model)
        f = (np.sqrt(kt) * dmean)[:, None]
        g1 = f * (n[p2] - c[:, None] * n[p1]) / length[p1][:, None]
        g2 = f * (n[p1] - c[:, None] * n[p2]) / length[p2][:, None]
        data = np.concatenate([(np.sqrt(kr)[:, None] * n).ravel(),
                               g1.ravel(), g2.ravel()])
        J = sparse.csr_matrix((data, (rows, cols)), shape=(NB + NP, 3 * NB)) @ VMAT
        step = solve((J.T @ J).toarray(), -(J.T @ r), assume_a='pos')
        y += step
        if np.max(np.abs(step)) < 1e-6 * scale:
            converged = True
            break
    assert converged, "relaxation did not converge"
    r, length, n, c = residuals((VMAT @ y).reshape(-1, 3), model)
    return y, length.reshape(N, 4), c, 0.5 * r @ r


def bond_means(occ, length):
    return length[occ == 1].mean(), length[occ == 0].mean()


rng = np.random.default_rng(7)


def random_cations(n_in):
    occ = np.zeros(N, int)
    occ[rng.permutation(N)[:n_in]] = 1
    return occ


# ---------- Example composition and linear theory ----------
N_IN = 115
x = N_IN / N
kr = x * KR_BIN[1] + (1 - x) * KR_BIN[0]
kt = x * KT_BIN[1] + (1 - x) * KT_BIN[0]
a_veg = x * A_BIN[1] + (1 - x) * A_BIN[0]
d = a_veg * np.sqrt(3) / 4
q_fine = mesh(16, 0.5)
s = retained(q_fine, kr, kt).mean()
assert abs(s - retained(mesh(10, 0.5), kr, kt).mean()) < 3e-3  # mesh error
L_in, L_ga = d + (1 - x) * s * MISMATCH, d - x * s * MISMATCH

# Without angle stiffness all bonds reach natural length; stiffness lowers s
assert retained(q_fine, 1.0, 1e-6).mean() > 0.999
ratios = [0.01, 0.05, 0.2, 1.0]
s_ratio = [retained(q_fine, 1.0, rho).mean() for rho in ratios]
assert all(p > n for p, n in zip(s_ratio, s_ratio[1:]))

# ---------- Moduli and clamped stiffness from finite distortions ----------
uniform = make_model(np.zeros(N, int), [d, d], [kr, kr], [kt, kt])
y0 = np.zeros(VMAT.shape[1])
y0[-1] = a_veg
v0 = (VMAT @ y0).reshape(-1, 3)
volume = N * a_veg**3 / 4
h = 1e-4


def strain_energy(e):
    return sum(energy(v0 @ (np.eye(3) + sign * e), uniform)
               for sign in (1, -1)) / 2 / volume


bulk_num = strain_energy(h * np.eye(3)) / (4.5 * h**2)
shear_num = strain_energy(h * np.diag([1, -1, 0])) / h**2
bulk, shear = kr / (3 * a_veg), 16 * kt / (3 * a_veg)
assert abs(bulk_num / bulk - 1) < 1e-4
assert abs(shear_num / shear - 1) < 1e-4

e_sum = 0.0
for sign in (1, -1):
    y = y0.copy()
    for j in range(4):
        start = 3 * (N + as_of[0, j]) - 3
        y[start:start + 3] += sign * h * d * T[j]
    e_sum += energy((VMAT @ y).reshape(-1, 3), uniform)
clamped_num = e_sum / (4 * (h * d)**2)
clamped = 4 * kr / 3 + 224 * kt / 27
assert abs(clamped_num / clamped - 1) < 1e-4
s_bound = kr / clamped
assert 0.5 < s_bound < s < 1

# ---------- Linear theory against relaxed cell, same arrangement ----------
q_cell = mesh(M, 0.0)
s_k = np.zeros(N)
s_k[1:] = retained(q_cell[1:], kr, kt)


def s_arrangement(occ):
    power = np.abs(np.fft.fftn(occ.reshape(M, M, M))).ravel()**2
    xo = occ.mean()
    return np.sum(power[1:] * s_k[1:]) / (N**2 * xo * (1 - xo))


occ = random_cations(N_IN)
s_cfg = s_arrangement(occ)
small = 1e-3 * MISMATCH
y, length, _, e_small = relax(make_model(
    occ, [d - x * small, d + (1 - x) * small], [kr, kr], [kt, kt]))
li, lg = bond_means(occ, length)
s_small = (li - lg) / small
assert abs(s_small - s_cfg) < 5e-4      # residual nonlinearity at small mismatch
assert abs(y[-1] - a_veg) < 1e-3 * small
e_formula = 2 * kr * x * (1 - x) * small**2 * (1 - s_cfg)
assert abs(e_small / N / e_formula - 1) < 3e-3

samples = np.array([s_arrangement(random_cations(N_IN)) for _ in range(400)])
assert abs(samples.mean() - s_k[1:].mean()) < 5 * samples.std() / np.sqrt(400)

# ---------- Full mismatch ----------
_, length, _, _ = relax(make_model(occ, D_BIN, [kr, kr], [kt, kt]))
li, lg = bond_means(occ, length)
s_nonlinear = (li - lg) / MISMATCH

table = []
for n_in in (54, N_IN, 162):
    o = occ if n_in == N_IN else random_cations(n_in)
    xo = o.mean()
    y, length, cosine, e_tot = relax(make_model(o, D_BIN, KR_BIN, KT_BIN))
    li, lg = bond_means(o, length)
    av = xo * A_BIN[1] + (1 - xo) * A_BIN[0]
    mean_bond = y[-1] * np.sqrt(3) / 4
    assert abs(y[-1] - av) < 0.05 * (A_BIN[1] - A_BIN[0])
    assert abs(li - D_BIN[1]) < abs(li - mean_bond)
    assert abs(lg - D_BIN[0]) < abs(lg - mean_bond)
    table.append((xo, y[-1], av, mean_bond, li, lg))
    if n_in == N_IN:
        s_full = (li - lg) / MISMATCH
        assert abs(li - L_in) < 0.1 * MISMATCH
        assert abs(lg - L_ga) < 0.1 * MISMATCH
        u = np.concatenate([np.zeros(3), y[:-1]]).reshape(2, N, 3)
        u = u - u.mean(axis=1, keepdims=True)
        rms_cat, rms_as = np.sqrt((u**2).sum(-1).mean(axis=1))
        assert rms_as > rms_cat
        theta = np.degrees(np.arccos(cosine))
        dev = theta - np.degrees(np.arccos(-1 / 3))
        ang_cat = np.sqrt(np.mean(dev[:6 * N]**2))
        ang_as = np.sqrt(np.mean(dev[6 * N:]**2))
        width_in, width_ga = length[o == 1].std(), length[o == 0].std()
        e_full = e_tot / N * EV * 1e3

e_equal = 2 * kr * x * (1 - x) * MISMATCH**2 * EV * 1e3
e_relaxed = e_equal * (1 - s)

# ---------- Sizes of neglected effects ----------
s_X, s_L = retained(np.array([[0, .5, .5], [.5, .5, .5]]), kr, kt)
mass_cat = x * MASS_IN + (1 - x) * MASS_GA
hot_q, hot_c = bond_variance(q_fine, kr, kt, mass_cat, 3000.0)
assert abs(hot_q / hot_c - 1) < 0.01    # small quantum correction when hot
var_q, var_c = bond_variance(q_fine, kr, kt, mass_cat, T_USE)
sigma_T = np.sqrt(var_q)
growth_shift = d * EXPANSION * (T_GROWTH - T_USE)
c12 = bulk - shear / 3
c11 = c12 + shear
misfit = 0.01 * (A_BIN[1] - A_BIN[0]) / a_veg
misfit_shift = d * misfit * (2 - 2 * c12 / c11) / 3

# ---------- Output ----------
print(f"lattice constants GaAs, InAs (rough): {A_BIN[0]:.3f}, {A_BIN[1]:.3f} nm")
print(f"k_r GaAs, InAs (rough): {KR_BIN[0]:.0f}, {KR_BIN[1]:.0f} N/m")
print(f"k_t GaAs, InAs (rough): {KT_BIN[0]:.1f}, {KT_BIN[1]:.1f} N/m")
print(f"binary bonds Ga-As, In-As: {D_BIN[0]:.4f}, {D_BIN[1]:.4f} nm")
print(f"bond mismatch D: {MISMATCH:.5f} nm")
print(f"In fraction x: {x:.4f} ({N_IN} of {N} cations)")
print(f"averaged k_r, k_t: {kr:.2f}, {kt:.3f} N/m; ratio k_t/k_r {kt/kr:.4f}")
print(f"model bulk modulus, C11-C12: {bulk:.1f}, {shear:.1f} GPa")
print(f"Vegard lattice constant: {a_veg:.4f} nm; equal-bond length {d:.4f} nm")
print(f"clamped radial stiffness: {clamped:.1f} N/m; lower bound on s {s_bound:.3f}")
print(f"retained fraction s, random alloy: {s:.3f}")
print(f"linear theory In-As, Ga-As: {L_in:.4f}, {L_ga:.4f} nm")
print(f"splitting s*D: {s*MISMATCH:.4f} nm; travel (1-s)*D: {(1-s)*MISMATCH:.4f} nm")
for rho, val in zip(ratios, s_ratio):
    print(f"k_t/k_r = {rho:.2f}: s = {val:.3f}")
print(f"small-mismatch cell: s relaxed {s_small:.4f}, s Fourier {s_cfg:.4f}")
print(f"spread of s among random {N}-cation cells: {samples.std():.4f}")
print(f"full mismatch, equal force constants: s = {s_nonlinear:.3f}")
print(f"full mismatch, separate force constants: s = {s_full:.3f}")
print("relaxed cells: x, a, Vegard a, sqrt(3)a/4, In-As, Ga-As (lengths nm)")
for line in table:
    print("  " + "  ".join(f"{val:.4f}" for val in line))
print(f"static spread In-As, Ga-As: {width_in:.4f}, {width_ga:.4f} nm")
print(f"rms displacement As, cations: {rms_as:.4f}, {rms_cat:.4f} nm")
print(f"rms angle deviation at As, at cations: {ang_as:.2f}, {ang_cat:.2f} degrees")
print(f"energy per cation, equal bonds: {e_equal:.1f} meV")
print(f"energy per cation, relaxed linear theory: {e_relaxed:.1f} meV")
print(f"energy per cation, relaxed full cell: {e_full:.1f} meV")
print(f"s for full ordering at X, at L: {s_X:.3f}, {s_L:.3f}")
print(f"thermal + zero-point bond spread at {T_USE:.0f} K: {sigma_T:.4f} nm")
print(f"classical value of that spread: {np.sqrt(var_c):.4f} nm")
print(f"expansion {EXPANSION:.0e} 1/K, {T_USE:.0f} to {T_GROWTH:.0f} K:"
      f" growth in distance between average sites {growth_shift:.5f} nm")
print(f"composition error 0.01 on fixed substrate: misfit {100*misfit:.3f} %,"
      f" bond shift {misfit_shift:.6f} nm")
print("done: every assertion held")
```

Running it gives:

```
lattice constants GaAs, InAs (rough): 0.565, 0.606 nm
k_r GaAs, InAs (rough): 125, 105 N/m
k_t GaAs, InAs (rough): 7.0, 4.5 N/m
binary bonds Ga-As, In-As: 0.2447, 0.2624 nm
bond mismatch D: 0.01775 nm
In fraction x: 0.5324 (115 of 216 cations)
averaged k_r, k_t: 114.35, 5.669 N/m; ratio k_t/k_r 0.0496
model bulk modulus, C11-C12: 65.0, 51.5 GPa
Vegard lattice constant: 0.5868 nm; equal-bond length 0.2541 nm
clamped radial stiffness: 199.5 N/m; lower bound on s 0.573
retained fraction s, random alloy: 0.711
linear theory In-As, Ga-As: 0.2600, 0.2474 nm
splitting s*D: 0.0126 nm; travel (1-s)*D: 0.0051 nm
k_t/k_r = 0.01: s = 0.916
k_t/k_r = 0.05: s = 0.710
k_t/k_r = 0.20: s = 0.432
k_t/k_r = 1.00: s = 0.193
small-mismatch cell: s relaxed 0.7137, s Fourier 0.7137
spread of s among random 216-cation cells: 0.0056
full mismatch, equal force constants: s = 0.712
full mismatch, separate force constants: s = 0.714
relaxed cells: x, a, Vegard a, sqrt(3)a/4, In-As, Ga-As (lengths nm)
  0.2500  0.5746  0.5752  0.2488  0.2582  0.2459
  0.5324  0.5860  0.5868  0.2537  0.2599  0.2472
  0.7500  0.5951  0.5958  0.2577  0.2611  0.2482
static spread In-As, Ga-As: 0.0012, 0.0015 nm
rms displacement As, cations: 0.0133, 0.0069 nm
rms angle deviation at As, at cations: 2.59, 2.11 degrees
energy per cation, equal bonds: 112.0 meV
energy per cation, relaxed linear theory: 32.4 meV
energy per cation, relaxed full cell: 32.2 meV
s for full ordering at X, at L: 0.694, 0.561
thermal + zero-point bond spread at 300 K: 0.0058 nm
classical value of that spread: 0.0055 nm
expansion 5e-06 1/K, 300 to 900 K: growth in distance between average sites 0.00076 nm
composition error 0.01 on fixed substrate: misfit 0.070 %, bond shift 0.000061 nm
done: every assertion held
```
